# Solution key: the sharp tip edge behind Fano and Frota widths

**Question.** Co on Cu(100) is modelled with a given Kondo temperature $T_K=$ 88 K. The zero-temperature half width at half maximum (HWHM) is defined as $\Delta=k_BT_K$. Find the first correction to the HWHM when the tip has a given temperature $T=$ 4 K.

**1. Where the assumption enters (3 marks)**

Take a constant tip density of states and a sample spectrum $A(E)$ held at its zero-temperature form. With $E$ measured from the sample Fermi level and the tip Fermi level at $eV$,

$$I\propto\int A(E)\,[f(E-eV)-f(E)]\,dE,\qquad \frac{dI}{dV}\propto\int A(E)\,[-f'(E-eV)]\,dE .$$

A sharp tip edge turns $-f'$ into a delta function, so $dI/dV\propto A(eV)$. This step gives both line shapes:

- **Fano:** $A\propto(q+x)^2/(1+x^2)$, with $x=(eV-E_K)/\Gamma$ and $q=(t_d+t_cV_h\,\mathrm{Re}\,g_0)/(\pi\rho V_ht_c)$. Here $t_d,t_c$ are the real tunnelling amplitudes into resonance and continuum, $V_h$ is the hybridisation, $g_0$ the retarded continuum Green function, $\mathrm{Im}\,g_0=-\pi\rho$ and $\Gamma=\pi\rho V_h^2$.
- **Frota:** $A\propto\mathrm{Re}\,[e^{i\phi}\sqrt{i\Gamma_F/(eV+i\Gamma_F)}]$ above a constant background.

**2. First correction (3 marks)**

Put $E=eV+k_BTy$. The weight $1/[4\cosh^2(y/2)]$ is even, has unit area and has second moment $\pi^2/3$. For smooth $A$, to order $T^2$,

$$\frac{dI}{dV}\propto A(eV)+\frac{\pi^2}{6}(k_BT)^2A''(eV).$$

Let $F(x)$ be an even peak with $F(0)=1$, half width $h$ and energy unit $\Gamma$, and let $s=\frac{\pi^2}{6}(k_BT/\Gamma)^2$. Equating the corrected line at $h+\delta$ to half its corrected maximum gives

$$\delta=s\,\frac{\tfrac12F''(0)-F''(h)}{F'(h)} .$$

**3. The two peaks (4 marks)**

Assume pure peaks centred at $eV=0$: $|q|\to\infty$ (after division by $q^2$) and $\phi=0$.

*Lorentzian.* $F=1/(1+x^2)$ has $h=1$, $F''(0)=-2$, $F'(1)=-\tfrac12$ and $F''(1)=\tfrac12$. Hence $\delta=3s$ and, with $\Gamma=\Delta$,

$$\frac{\delta\Delta}{\Delta}=\frac{\pi^2}{2}\left(\frac{T}{T_K}\right)^2 .$$

*Frota.* With $x=eV/\Gamma_F$ and $c=(1+x^2)^{-1/2}$, $F=\mathrm{Re}\,(1-ix)^{-1/2}=\sqrt{c(1+c)/2}$. Half height requires $c=(\sqrt3-1)/2$, so $h=\sqrt{3+\sqrt{12}}=$ 2.54.

Differentiating $F^2=c(1+c)/2$ twice gives, at $h$,

$$F'=\tfrac{\sqrt3}{2}c',\quad F''=\tfrac{\sqrt3}{2}c''-\tfrac12c'^2,\quad c'=-hc^3,\quad c''=3h^2c^5-c^3 .$$

With $F''(0)=-\tfrac34$, $\delta=bs$ where $b=$ 4.03. Since $\Gamma_F=\Delta/h$,

$$\frac{\delta\Delta}{\Delta}=\frac{\pi^2}{6}\,h\,b\left(\frac{T}{T_K}\right)^2,$$

with prefactor $\pi^2hb/6=$ 16.9.

**4. Size in the setting (2 marks)**

Here $\Delta=$ 7.58 meV and $k_BT=$ 0.345 meV.

| Peak | Increase of HWHM (%) | Increase (meV) |
|---|---|---|
| Lorentzian | 1.02 | 0.0773 |
| Frota | 3.48 | 0.264 |

At equal $\Delta$, the Frota correction is 3.42 times the Lorentzian one. Numerical evaluation of the full convolution shows that the first-order Frota increase is too large, by less than a fifth of the full increase.